**Thiele's equation tested against full spin dynamics**

For a rigid, round skyrmion the program tests F = αηD V + 4πQη ẑ×V and the signed angle −atan2(4πQ, αD) from force F to velocity V. Here Q is the topological charge, D the dissipation integral, α the damping and η = Ms t/γ, with magnetization Ms, thickness t and gyromagnetic ratio γ. The program relaxes a skyrmion on a grid, computes Q, D and the force of a field gradient from it, and then integrates the Landau–Lifshitz–Gilbert equation for all spins without imposing rigidity. It asserts that speeds agree within 1%, angles within 0.5° and supplied and dissipated power within 2%, and that the shape changes little. Further assertions cover the force as an energy derivative, the charges of a skyrmion, an antiskyrmion and a 2π texture, the limit D ≥ 4π|Q| for the profiles computed, and the thin-wall formula for D. In the output the deflection falls from 82.9° at α = 0.1 to 38.8° at α = 1, and it changes sign when all spins are reversed. The model has no temperature, pinning or edges, and treats dipolar fields as part of a local anisotropy.

## Verification by program

```python
"""
Result under test: Thiele's equation for a rigidly moving, round texture,
    F = alpha*eta*D*V + 4*pi*Q*eta*(z x V),   eta = Ms*t/gamma,
and the signed angle from force F to velocity V, -atan2(4*pi*Q, alpha*D).
Q: topological charge, (1/4pi) * integral of m.(dm/dx x dm/dy)
D: dissipation integral of (dm/dx)^2, equal to that of (dm/dy)^2
alpha: damping; gamma: gyromagnetic ratio; Ms: magnetization; t: thickness.
The independent road is a direct integration of the Landau-Lifshitz-Gilbert
equation on a grid, in which every spin is free and no rigidity is imposed.
All quantities are in SI units unless a printed label says otherwise.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad

gamma = physical_constants["electron gyromag. ratio"][0]
Ms, thickness = 6.0e5, 1.0e-9
exchange, chiral, anisotropy = 1.0e-11, 2.0e-3, 4.0e5
gradient = 5.0e5                       # field gradient dBz/dx in T/m
N, cell = 44, 1.5e-9
eta = Ms * thickness / gamma
nm = 1e-9


def cross(a, b):
    return np.stack((a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]))


def centred_axis(n, spacing):
    return (np.arange(n) - (n - 1) / 2) * spacing


def derivatives(m, spacing):
    """Spectral x and y derivatives of a periodic texture m[3, nx, ny]."""
    n = m.shape[-1]
    k = 2 * np.pi * np.fft.fftfreq(n, spacing)
    k[n // 2] = 0.0
    dx = np.fft.ifft(1j * k[:, None] * np.fft.fft(m, axis=1), axis=1).real
    dy = np.fft.ifft(1j * k * np.fft.fft(m, axis=2), axis=2).real
    return dx, dy


def charge_and_dissipation(m, spacing):
    dx, dy = derivatives(m, spacing)
    q = np.sum(m * cross(dx, dy)) * spacing**2 / (4 * np.pi)
    tensor = np.array([[np.sum(u * v) for v in (dx, dy)]
                       for u in (dx, dy)]) * spacing**2
    return q, tensor


def shifted(m, sx, sy, spacing):
    """Texture translated rigidly by (sx, sy)."""
    k = 2 * np.pi * np.fft.fftfreq(m.shape[-1], spacing)
    phase = np.exp(-1j * (k[:, None] * sx + k[None, :] * sy))
    return np.fft.ifft2(np.fft.fft2(m) * phase).real


def wall_angle(r, radius, width):
    """Polar angle of a circular wall: pi at the centre, 0 far away."""
    return 2 * np.arctan2(np.sinh(radius / width), np.sinh(r / width))


def texture(theta, x, y, winding):
    phi = winding * np.arctan2(y, x)
    return np.stack((np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)))


# ---- Topological charge and dissipation integral of model profiles ----
def radial_dissipation(theta_slope, sine_over_r, upper, points=None):
    f = lambda r: (theta_slope(r)**2 + sine_over_r(r)**2) * r
    return np.pi * quad(f, 0, upper, points=points, limit=400)[0]


def wall_dissipation(ratio):
    """D of a circular wall with radius/width = ratio (width is the unit)."""
    s = np.sinh(ratio)
    slope = lambda r: -2 * s * np.cosh(r) / (np.sinh(r)**2 + s**2)
    sine = lambda r: 2 * s * np.sinh(r) / (np.sinh(r)**2 + s**2) / r
    return radial_dissipation(slope, sine, ratio + 40, [ratio])


fine = centred_axis(128, 1.0)
fx, fy = np.meshgrid(fine, fine, indexing="ij")
fr = np.hypot(fx, fy)
single = wall_angle(fr, 8.0, 4.0)
double = wall_angle(fr, 10.0, 4.0) + wall_angle(fr, 26.0, 4.0)
q_sky, d_sky = charge_and_dissipation(texture(single, fx, fy, 1), 1.0)
q_anti, d_anti = charge_and_dissipation(texture(single, fx, fy, -1), 1.0)
q_two_pi, d_two_pi = charge_and_dissipation(texture(double, fx, fy, 1), 1.0)
assert abs(q_sky + 1) < 1e-3 and abs(q_anti - 1) < 1e-3
assert abs(q_two_pi) < 1e-3 and d_two_pi[0, 0] > 4 * np.pi
for tensor in (d_sky, d_anti):
    assert np.allclose(tensor, wall_dissipation(2.0) * np.eye(2), atol=1e-2)

d_minimum = radial_dissipation(lambda r: -2 / (r * r + 1),
                               lambda r: 2 / (r * r + 1), np.inf)
assert abs(d_minimum / (4 * np.pi) - 1) < 1e-6
ratios = [2.0, 4.0, 8.0, 16.0]
d_sizes = [wall_dissipation(s) for s in ratios]
d_thin = [2 * np.pi * (s + 1 / s) for s in ratios]
assert abs(d_thin[1] / d_sizes[1] - 1) < 1e-2
assert abs(d_thin[2] / d_sizes[2] - 1) < 1e-3
assert all(d > 4 * np.pi for d in d_sizes) and np.all(np.diff(d_sizes) > 0)

# ---- Static skyrmion of the film, relaxed on the grid ----
b_exchange = 2 * exchange / (Ms * cell**2)
b_chiral = chiral / (Ms * cell)
b_anisotropy = 2 * anisotropy / Ms


def internal_field(m):
    """Effective field in tesla for m[3, run, nx, ny]."""
    east, west = np.roll(m, -1, 2), np.roll(m, 1, 2)
    north, south = np.roll(m, -1, 3), np.roll(m, 1, 3)
    b = b_exchange * (east + west + north + south - 4 * m)
    b[0] += b_chiral * (east[2] - west[2])
    b[1] += b_chiral * (north[2] - south[2])
    b[2] += b_anisotropy * m[2]
    b[2] -= b_chiral * (east[0] - west[0] + north[1] - south[1])
    return b


axis = centred_axis(N, cell)
X, Y = np.meshgrid(axis, axis, indexing="ij")
m = texture(wall_angle(np.hypot(X, Y), 6 * nm, 4 * nm), X, Y, 1)[:, None]
for _ in range(8000):
    b = internal_field(m)
    m = m + 0.014 * (b - np.sum(m * b, axis=0) * m)
    m /= np.sqrt(np.sum(m * m, axis=0))
residual = np.max(np.abs(cross(m, internal_field(m))))
assert residual < 1e-5
static = m[:, 0]
Q, D_tensor = charge_and_dissipation(static, cell)
D = np.trace(D_tensor) / 2
assert abs(Q + 1) < 1e-3
assert np.allclose(D_tensor, D * np.eye(2), atol=1e-3 * D)
assert D > 4 * np.pi * abs(Q)
half_row = static[2, N // 2:, N // 2]
radius = np.interp(0.0, half_row, np.hypot(axis[N // 2:], axis[N // 2]))

# Force of the field gradient: formula against the derivative of the energy
deficit = np.sum(static[2] - 1) * cell**2
force = Ms * thickness * gradient * deficit


def zeeman_energy(sx):
    moved = shifted(static, sx, 0.0, cell)[2] - 1
    return -Ms * thickness * gradient * np.sum(X * moved) * cell**2


step = 0.5 * nm
force_from_energy = -(zeeman_energy(step) - zeeman_energy(-step)) / (2 * step)
assert abs(force_from_energy / force - 1) < 5e-3

# ---- Full spin dynamics: three dampings, then the reversed skyrmion ----
alphas = np.array([0.1, 0.3, 1.0, 0.3])
background = np.array([1, 1, 1, -1])
damping = alphas[:, None, None]
prefactor = -gamma / (1 + damping**2)
ramp, wait, window, dt = 80e-12, 80e-12, 100e-12, 0.1e-12
applied = gradient * axis[:, None]


def velocity_of_spins(m, time):
    b = internal_field(m)
    scale = np.sin(0.5 * np.pi * min(time / ramp, 1.0))**2
    b[2] += scale * applied
    torque = cross(m, b)
    return prefactor * (torque + damping * cross(m, torque))


def centres(m):
    weight = m[2] - background[:, None, None]
    total = weight.sum(axis=(1, 2))
    return np.stack([(weight * c).sum(axis=(1, 2)) / total for c in (X, Y)], 1)


m = np.stack([s * static for s in background], axis=1)
first = round((ramp + wait) / dt)
middle, last = first + round(window / dt / 2), first + round(window / dt)
record = {}
for n in range(last + 1):
    if n in (first, middle, last):
        record[n] = centres(m)
    if n == last:
        break
    now = n * dt
    k1 = velocity_of_spins(m, now)
    k2 = velocity_of_spins(m + 0.5 * dt * k1, now + 0.5 * dt)
    k3 = velocity_of_spins(m + 0.5 * dt * k2, now + 0.5 * dt)
    k4 = velocity_of_spins(m + dt * k3, now + dt)
    m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    m /= np.sqrt(np.sum(m * m, axis=0))

V = (record[last] - record[first]) / window
V_early = (record[middle] - record[first]) / (window / 2)
spin_rate = velocity_of_spins(m, last * dt)
rows = []
for i, alpha in enumerate(alphas):
    q_i, f_i = Q * background[i], force * background[i]
    speed = np.hypot(*V[i])
    angle = np.degrees(np.arctan2(f_i * V[i, 1], f_i * V[i, 0]))
    speed_thiele = abs(f_i) / (eta * np.hypot(4 * np.pi * q_i, alpha * D))
    angle_thiele = -np.degrees(np.arctan2(4 * np.pi * q_i, alpha * D))
    power_in = f_i * V[i, 0]
    power_lost = alpha * eta * np.sum(spin_rate[:, i]**2) * cell**2
    rigid = background[i] * shifted(static, *record[last][i], cell)
    change = np.max(np.sqrt(np.sum((m[:, i] - rigid)**2, axis=0)))
    assert np.hypot(*(V[i] - V_early[i])) < 0.02 * speed
    assert abs(speed / speed_thiele - 1) < 0.01
    assert abs(angle - angle_thiele) < 0.5
    assert abs(power_lost / power_in - 1) < 0.02
    assert abs(np.tan(np.radians(angle))) < 1 / alpha
    assert change < 0.02
    rows.append((alpha, q_i, speed, speed_thiele, angle, angle_thiele,
                 power_in, power_lost, change, V[i]))

# ---- Numbers for the text ----
print(f"gyromagnetic ratio = {gamma:.4e} rad/(s T)")
print(f"magnetization = {Ms/1e3:.0f} kA/m, thickness = {thickness/nm:.1f} nm")
print(f"exchange = {exchange*1e12:.0f} pJ/m, chiral = {chiral*1e3:.1f} mJ/m^2")
print(f"effective anisotropy = {anisotropy/1e6:.1f} MJ/m^3")
print(f"field gradient = {gradient*1e-6:.1f} mT/nm along +x")
print(f"grid: {N} x {N} cells of {cell/nm:.1f} nm, time step {dt*1e12:.1f} ps")
print(f"force ramp {ramp*1e12:.0f} ps, wait {wait*1e12:.0f} ps, "
      f"measurement {window*1e12:.0f} ps")
print(f"relaxed skyrmion: radius at mz=0 = {radius/nm:.2f} nm")
print(f"relaxed skyrmion: Q = {Q:.4f}, D = {D:.3f}, D/(4 pi) = {D/4/np.pi:.4f}")
print(f"integral of (mz - 1) = {deficit/nm**2:.1f} nm^2")
print(f"force Fx: formula {force*1e15:.2f} fN, "
      f"energy derivative {force_from_energy*1e15:.2f} fN")
print(f"eta = {eta*1e15:.4f} fN s/m, 4 pi eta = {4*np.pi*eta*1e15:.3f} fN s/m")
for a in alphas[:3]:
    print(f"alpha {a:.1f}: drag coefficient alpha*eta*D = "
          f"{a*eta*D*1e15:.3f} fN s/m")
for a, q, s, st, an, at, pin, pl, ch, v in rows:
    print(f"run alpha={a:.1f}, Q={q:+.0f}: Vx={v[0]:+.4f}, Vy={v[1]:+.4f} m/s")
    print(f"  speed: spins {s:.4f}, Thiele {st:.4f} m/s")
    print(f"  angle F to V: spins {an:+.2f}, Thiele {at:+.2f} deg; "
          f"bound {np.degrees(np.arctan(1/a)):.2f} deg")
    print(f"  power: supplied {pin*1e15:.3f}, dissipated {pl*1e15:.3f} fW; "
          f"largest change of m {ch:.4f}")
print(f"charges: skyrmion {q_sky:+.4f}, antiskyrmion {q_anti:+.4f}, "
      f"2-pi texture {abs(q_two_pi):.4f}")
print(f"D/(4 pi) of the profile 2 arctan(R/r) = {d_minimum/4/np.pi:.6f}")
for s, d, dthin in zip(ratios, d_sizes, d_thin):
    tilt = np.degrees(np.arctan(4 * np.pi / (0.3 * d)))
    print(f"radius/width {s:4.0f}: D/(4 pi) = {d/4/np.pi:.4f}, thin wall "
          f"{dthin/4/np.pi:.4f}, |angle| at alpha=0.3: {tilt:.2f} deg")
print("success")
```

Output:

```
gyromagnetic ratio = 1.7609e+11 rad/(s T)
magnetization = 600 kA/m, thickness = 1.0 nm
exchange = 10 pJ/m, chiral = 2.0 mJ/m^2
effective anisotropy = 0.4 MJ/m^3
field gradient = 0.5 mT/nm along +x
grid: 44 x 44 cells of 1.5 nm, time step 0.1 ps
force ramp 80 ps, wait 80 ps, measurement 100 ps
relaxed skyrmion: radius at mz=0 = 6.88 nm
relaxed skyrmion: Q = -1.0000, D = 15.609, D/(4 pi) = 1.2421
integral of (mz - 1) = -385.8 nm^2
force Fx: formula -115.73 fN, energy derivative -115.72 fN
eta = 3.4074 fN s/m, 4 pi eta = 42.819 fN s/m
alpha 0.1: drag coefficient alpha*eta*D = 5.319 fN s/m
alpha 0.3: drag coefficient alpha*eta*D = 15.956 fN s/m
alpha 1.0: drag coefficient alpha*eta*D = 53.187 fN s/m
run alpha=0.1, Q=-1: Vx=-0.3311, Vy=-2.6624 m/s
  speed: spins 2.6829, Thiele 2.6821 m/s
  angle F to V: spins +82.91, Thiele +82.92 deg; bound 84.29 deg
  power: supplied 38.315, dissipated 38.294 fW; largest change of m 0.0037
run alpha=0.3, Q=-1: Vx=-0.8851, Vy=-2.3746 m/s
  speed: spins 2.5342, Thiele 2.5326 m/s
  angle F to V: spins +69.56, Thiele +69.56 deg; bound 73.30 deg
  power: supplied 102.424, dissipated 102.540 fW; largest change of m 0.0037
run alpha=1.0, Q=-1: Vx=-1.3211, Vy=-1.0634 m/s
  speed: spins 1.6960, Thiele 1.6948 m/s
  angle F to V: spins +38.83, Thiele +38.84 deg; bound 45.00 deg
  power: supplied 152.890, dissipated 153.138 fW; largest change of m 0.0032
run alpha=0.3, Q=+1: Vx=+0.8851, Vy=-2.3746 m/s
  speed: spins 2.5342, Thiele 2.5326 m/s
  angle F to V: spins -69.56, Thiele -69.56 deg; bound 73.30 deg
  power: supplied 102.424, dissipated 102.540 fW; largest change of m 0.0037
charges: skyrmion -1.0000, antiskyrmion +1.0000, 2-pi texture 0.0000
D/(4 pi) of the profile 2 arctan(R/r) = 1.000000
radius/width    2: D/(4 pi) = 1.3386, thin wall 1.2500, |angle| at alpha=0.3: 68.12 deg
radius/width    4: D/(4 pi) = 2.1375, thin wall 2.1250, |angle| at alpha=0.3: 57.33 deg
radius/width    8: D/(4 pi) = 4.0634, thin wall 4.0625, |angle| at alpha=0.3: 39.36 deg
radius/width   16: D/(4 pi) = 8.0314, thin wall 8.0312, |angle| at alpha=0.3: 22.54 deg
success
```
